Why a metal gate cannot remove a donor's last two-dimensional bound state

**Definitions and the model**

An electron of isotropic effective mass m moves freely in a plane at height c above a flat, grounded, ideal metal. A donor of charge +e sits at height h, with 0 < h ≤ c, and a uniform dielectric of absolute permittivity ε fills the space above the metal. The in-plane distance from the donor is r. Energies are measured from the band edge far from the donor, and a bound state has E = −ħ²κ²/(2m) with κ > 0. Temperature is zero, there is no magnetic field, and the channel holds no other electrons. Define

a = c − h,  b = c + h,  a_B = 4πεħ²/(me²).

The metal acts on the donor's field like an image charge −e at height −h. The electron is at vertical distance a from the donor and b from the image, so

V(r) = −(e²/4πε)[1/√(r²+a²) − 1/√(r²+b²)].

There is no factor ½, because this is the electron's energy in the whole potential set up by the donor and the metal charge it induces. The electron's own image adds an energy independent of r, which shifts the band edge and leaves the binding unchanged.

With W = −2mV/ħ², the Schrödinger equation is

−∇²ψ − Wψ = −κ²ψ,
W(r) = (2/a_B)[1/√(r²+a²) − 1/√(r²+b²)].

W is positive because a < b.

**What the gate changes, and what it leaves**

Put the two fractions over a common denominator and multiply above and below by the sum of the roots. Since b² − a² = 4hc,

W = (2/a_B) · 4hc / {√(r²+a²) √(r²+b²) [√(r²+a²) + √(r²+b²)]}.

For r ≫ b the braces tend to 2r³, and W → 4hc/(a_B r³). The Coulomb tail has become an inverse-cube tail.

The integrated attraction within radius R is

∫_{r<R} W d²r = (4π/a_B)[√(R²+a²) − a − √(R²+b²) + b].

As R → ∞ the roots cancel, leaving b − a = 2h:

W₀ = ∫W d²r = 8πh/a_B.

In energy units this is ∫V d²r = −e²h/ε. The image carries the opposite charge but lies farther from the plane, so it does not cancel the integrated attraction. A uniform sheet of donors shows the same thing: its field fills the gap of height h between sheet and gate, and the potential drop across that gap is not zero. The gate makes the integral finite and proportional to h, so it vanishes only when h does.

**Why a finite attraction suffices in two dimensions**

Binding is a contest between the attraction and the cost of confining the wave. Take a trial function with a plateau and a slow logarithmic fall:

ψ = 1 for r < R₁,
ψ = ln(R₂/r)/Λ for R₁ < r < R₂, with Λ = ln(R₂/R₁),
ψ = 0 for r > R₂.

In the sloping part |dψ/dr| = 1/(Λr), so the gradient cost is

∫|∇ψ|² d²r = 2π ∫_{R₁}^{R₂} r dr/(Λ²r²) = 2π/Λ.

The gain ∫Wψ² d²r is at least W_in, the integral of W over the plateau. Choose Λ = 4π/W_in. The cost is then W_in/2, and

∫(|∇ψ|² − Wψ²) d²r ≤ W_in/2 − W_in = −W_in/2 < 0.

The norm of ψ is finite, so the mean energy is negative. Since V vanishes at infinity, the continuum begins at zero, and a negative mean energy requires a state below it. This holds for every h > 0.

Three dimensions differ because the plateau has a minimum price. For a spherical function that equals 1 at R₁ and vanishes at infinity, the Schwarz inequality gives

1 = (∫_{R₁}^∞ ψ′ dr)² ≤ (∫_{R₁}^∞ r²ψ′² dr)(∫_{R₁}^∞ dr/r²),

and the last factor is 1/R₁. The cost 4π∫r²ψ′² dr is therefore at least 4πR₁, however gently ψ falls. A weak well may be unable to pay it. In the plane the corresponding cost, 2π/Λ, can be made as small as desired.

**What the shorter tail does remove**

Without the gate, W ≈ 2/(a_B r) at large r. A trial function confined to the ring R < r < 2R has a gradient energy of order 1/R² and an attraction of order 1/(a_B R). The attraction wins for large R, and infinitely many separate rings can be chosen, so there are infinitely many bound states.

With the gate the number is finite. Write ψ = χ(r)e^{iMθ} and x = ln r. Because r²(χ″ + χ′/r) = d²χ/dx²,

−d²χ/dx² + [M² + r²(κ² − W)]χ = 0.

Let v = r²W, and let G be the Green function of −d²/dx² + M² + κ²r². A bound state obeys χ = Gvχ, so the positive kernel √v G √v has an eigenvalue 1. If W is multiplied by λ, the condition becomes eigenvalue 1/λ. Raising λ from 0 to 1 lowers all levels, so the number bound more deeply than κ equals the number of kernel eigenvalues above 1. That number cannot exceed the trace ∫G(x,x)v dx. The positive term κ²r² reduces G(x,x), which is therefore at most its κ = 0 value, 1/(2|M|). Using ∫v dx = ∫rW dr = W₀/(2π) = 4h/a_B,

N_M ≤ 2h/(|M|a_B) for M ≠ 0.

All states with angular momentum are gone once h < a_B/2.

For M = 0 this bound is infinite and says nothing. Require instead that χ vanish at one radius r₀. One such condition removes at most one state. The zero-energy Green function on either side then has the diagonal value |x − x₀|, so

N₀ ≤ 1 + ∫rW |ln(r/r₀)| dr.

The integral converges, thanks to the inverse-cube tail. The gate thus cuts an infinite s series to a finite one, while the trial function guarantees at least one survivor.

The same equation displays the role of dimension. For an s wave in three dimensions with the same W(r), put rψ = √r χ. Then r²(√r χ)″ = √r(d²χ/dx² − χ/4), which is the equation above with M² = ¼. The bound becomes 4h/a_B, and no s state exists if h < a_B/4. The planar s wave has M = 0 and lacks this barrier.

**How weak the last binding becomes**

Return to the plane and use the kernel √W G √W with G = 1/(−∇² + κ²). Its largest eigenvalue must equal 1 for the ground state. For small h/a_B, ψ is nearly constant across the well, so √Wψ is nearly √W. The mean value of the kernel in that function is

(W₀/2π) ∫₀^∞ q f(q)²/(q²+κ²) dq,
f(q) = (e^{−qa} − e^{−qb})/(2hq).

Here f is the Fourier transform of W divided by W₀; it follows from the transform 2πe^{−qa}/q of 1/√(r²+a²), and f(0) = 1. Integrating by parts for small κ gives ln(1/κ) + L, where

L = −∫₀^∞ ln q (df²/dq) dq.

To find L, note that integrating ∫q^{s−1}f² dq by parts gives 1/s + L as s → 0. The square f² contains exponentials with rates 2a, a+b and 2b and weights 1, −2 and 1, divided by 4h²q². Integrating each term and continuing the result in s gives

∫q^{s−1}f² dq = Γ(s−2)[(2a)^{2−s} − 2(a+b)^{2−s} + (2b)^{2−s}]/(4h²).

The continuation is valid down to s > 0 because the combined exponentials vanish as q² at small q; a = 0 is taken as a limit. Now Γ(s−2) = (1/2s)[1 + (3/2 − γ)s + …], with γ ≈ 0.577 Euler's constant, and the square bracket at s = 0 is 2(b−a)² = 8h². Collecting the constant terms,

L = 3/2 − γ − [2a² ln 2a + 2b² ln 2b − (a+b)² ln(a+b)]/(4h²).

Setting (4h/a_B)[ln(1/κ) + L] = 1 yields

κ ≈ e^{L − a_B/(4h)},  |E| ≈ (ħ²/2m) e^{2L − a_B/(2h)}.

The part of the kernel left out is of order h/a_B and changes the eigenvalue at second order. Dividing by the prefactor 4h/a_B leaves an error in ln κ of order h/a_B.

Two limits are useful. If the donor lies in the channel, a = 0 and b = 2h, so the last term of L is 2 ln 4h − ln 2h = ln 8h, and

|E| ≈ (ħ²/2m) e^{3−2γ} e^{−a_B/(2h)}/(64h²).

If instead the spacing a is held fixed while h → 0, the last term of L is half the second difference of u² ln u at u = a + b, with step 2h, divided by the square of that step. It tends to ln u + 3/2, with u → 2a, and

|E| ≈ (ħ²/2m) e^{−2γ} e^{−a_B/(2h)}/(4a²).

In both cases the binding falls faster than any power of h without reaching zero.

**A gated semiconductor well**

Take m = 0.067 free-electron masses and relative permittivity 12.9, rough values for GaAs. Then a_B = 10.19 nm and ħ²/2m = 568.7 meV nm². Hold the donor 20 nm from the channel plane and bring the gate towards both, so a = 20 nm and b = (20 nm) + 2h.

At h = 10 nm the potential directly opposite the donor is −2.79 meV, against −5.58 meV without the gate. At r = 200 nm it is −0.0081 meV instead of −0.555 meV. Doubling r to 400 nm reduces the gated value to −0.00104 meV, close to the factor of eight expected from the tail.

For h = 1 nm, W₀ = 8π(1)/10.19 = 2.47. A trial plateau of R₁ = 210 nm contains W_in = 2.22, so Λ = 4π/2.22 = 5.66. The gradient cost is 1.11 and the gain, by quadrature, is 2.40. The difference is negative, as required, although the wave extends to R₂ = 210 e^{5.66} nm, about 60 μm.

Solving the radial equation by finite differences on a grid in ln r gives these ground-state bindings:

no gate: 2.99 meV
h = 10 nm: 0.658 meV, 1/κ = 29 nm
h = 5 nm: 0.228 meV, 1/κ = 50 nm
h = 2 nm: 0.0227 meV, 1/κ = 158 nm
h = 1 nm: 0.00113 meV, 1/κ = 711 nm

The first gated value corresponds to 7.6 K and the last to 13 mK. Counting states down to κ = 10⁻⁹ nm⁻¹ finds two s states at h = 10 nm and one at each smaller distance. No state with |M| = 1 appears at any of the four distances. The same radial wells in three dimensions hold one s state at 10 and 5 nm and none at 2 and 1 nm, in accord with the threshold guarantee below a_B/4 = 2.55 nm.

The weak-binding law can be followed at h = 1 nm. Here L = −4.31 with lengths in nm, and a_B/(4h) = 2.55, so κ = e^{−6.86} = 0.00105 nm⁻¹ and |E| = 568.7κ² ≈ 0.00062 meV. The numerical binding is 1.8 times larger. At h = 10 nm the law gives 0.030 meV, some twenty times too little; h/a_B is then near one, outside the range of the law. At h/a_B = 0.025 and 0.0125, with the same spacing, the errors in ln κ are 0.070 and 0.035: they halve with h.

**Where a real device departs from the model**

A quantum well beneath a metal gate on GaAs/AlGaAs resembles this geometry, with semiconductor filling the half-space below the metal. A donor 10 nm from the gate is close, and 1 or 2 nm serves to expose the limit rather than to describe a usual device. The vertical field from the gate's built-in or applied voltage, which can distort the well, is left out. At h = 10 nm, averaging the potential over a 10 nm thick well changes the binding from 0.658 to 0.662 meV. Using permittivity 12.0 throughout, a rough allowance for AlGaAs, gives 0.748 meV. A two-band estimate of nonparabolicity, with a rough 1500 meV gap and a hard-wall subband energy of 56 meV, raises the mass to 0.072 and the binding to 0.696 meV.

A real metal admits the field over a short distance. Taking this as 0.05 nm, a rough value, adds 12.9 × 0.05 = 0.65 nm of equivalent semiconductor. The binding at h = 10 nm becomes 0.709 meV; at h = 1 nm it grows tenfold, to 0.0113 meV. The smallest bindings are therefore properties of the ideal gate, not predictions for a device.

Existence is also different from visibility. The thermal energy at 4.2 K is 0.36 meV. A mobility of 10⁵ cm²/Vs gives a transport scattering width ħe/(mμ) = 0.17 meV; the broadening of a level can be larger, because mobility gives little weight to small-angle scattering. Both figures exceed the binding at h = 2 nm. Tunnelling to the gate makes the state a resonance in principle, but for a barrier 25 nm thick that stands 200 meV above the electron's level, the estimated width is only of order 10⁻¹² meV with the GaAs mass used in the barrier, and about a hundred times smaller with an AlGaAs barrier mass near 0.09.

The assumption of a lone donor also fails at high doping densities. For independent random donors of areal density n in one layer, the variance of the potential is n∫V² d²r. At h = 10 nm and a rough density of 10¹² cm⁻², the root-mean-square potential is 9.6 meV, about fifteen times the binding. At 10⁹ cm⁻² it is 0.30 meV, but most of the variance then comes from rare places within about 30 nm of a donor. A circle of that radius holds on average only 0.03 donors, and the median attraction at a random place is only about 0.04 meV, although one place in ten sees more than 0.3 meV. The channel must also be almost empty: a spin-degenerate electron gas has a Fermi energy equal to the binding at 1.8 × 10¹⁰ cm⁻². That density is a scale for comparison, not a safe upper limit, since screening of the donor by the gas is not included. The isolated level thus belongs to very dilute donors and a nearly depleted channel.

**Other dielectric layers**

The argument survives a stack of different dielectrics between the gate and a uniform upper medium. Let C(z) = ∫₀^z dz′/ε(z′). At zero in-plane wavevector, all the flux from a unit charge at h runs down to the gate, so the potential at the channel is C(min(h,c)), which is positive. At small q, the upper medium draws off a flux ε_top q C(h) at the top of the stack. To first order this acts as a negative charge there, and the response becomes

φ(q) ≈ C(min(h,c)) − ε_top q C(h)C(c).

The inverse transform of e^{−qz} is z/[2π(r²+z²)^{3/2}], so a term −q corresponds to 1/(2πr³) at large r. The potential tail is ε_top C(h)C(c)/(2πr³). The tail and the integrated attraction are thus separate terms in q. The first-order term sets the decay at large r; the zeroth-order term secures the bound state. Since the potential is integrable, widening the logarithmic trial function brings its gain to the full W₀ while its cost goes to zero, and a state remains.
